**Kinchin–Pease count: simulation, integral equation and other sharing laws**

The program tests the mean number N of vacancy–interstitial pairs made by a recoil of energy E in a solid of like atoms with displacement threshold Ed: 0 below Ed, 1 up to 2Ed, and E/(2Ed) above. It asserts that hard-sphere collisions, computed from velocity vectors, give a uniform spread of transferred energy. It also asserts that a numerical march of the integral equation and an event-by-event simulation both reproduce the count. Literal halving of the energy is shown to give a staircase instead, with an octave average of 0.721 E/Ed. The general coefficient C in N → C E/Ed is compared with simulations for a centre-weighted law and for a soft law with a cut-off. For a 1000 eV argon ion on copper with Ed = 30 eV, the output shows 15.8 pairs for the most energetic recoil and 7.9 on average over hard-sphere first hits. Estimates of electronic loss, soft scattering and recombination, which rest on published fits and rough inputs, lower the 15.8 pairs to about 3.

## Numerical verification

```python
"""
Result under test: the mean number N of vacancy-interstitial pairs made by a
lattice atom of energy E in a solid of like atoms is
    N = 0 (E < Ed),  1 (Ed <= E < 2 Ed),  E/(2 Ed) (E >= 2 Ed),
if each collision shares the energy uniformly at random and nothing is lost
to electrons. Ed is the displacement threshold; x = T/E is the fraction of
energy given to the struck atom. For another sharing weight w(x) the count
tends to C E/Ed, with
    C = int w min(x,1-x) dx / int w [-x ln x - (1-x) ln(1-x)] dx.
Energies inside the simulation are in units of Ed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(12345)


def kinchin_pease(energy):
    return np.where(energy < 1, 0.0, np.where(energy < 2, 1.0, energy / 2))


def cascade(start, split, site_cost=0.0):
    """Follow every moving atom; count vacancies and interstitials apart."""
    count = len(start)
    energy = np.array(start, dtype=float)
    history = np.arange(count)
    vacancies = np.ones(count, dtype=int)
    interstitials = np.zeros(count, dtype=int)
    while energy.size:
        transfer = split(energy.size) * energy
        rest = energy - transfer
        leaves = transfer >= 1
        goes_on = rest >= 1
        replaced = leaves & ~goes_on
        stopped = ~leaves & ~goes_on
        vacancies += np.bincount(history[leaves], minlength=count)
        vacancies -= np.bincount(history[replaced], minlength=count)
        interstitials += np.bincount(history[stopped], minlength=count)
        energy = np.concatenate([rest[goes_on], transfer[leaves] - site_cost])
        history = np.concatenate([history[goes_on], history[leaves]])
    assert np.array_equal(vacancies, interstitials)
    return vacancies


def mean_and_error(sample):
    return sample.mean(), sample.std(ddof=1) / np.sqrt(len(sample))


def coefficient(weight, lower=0.0):
    """Coefficient C of the asymptotic law, by quadrature."""
    def smaller_part(x):
        return weight(x) * min(x, 1 - x)

    def entropy(x):
        if x <= 0 or x >= 1:
            return 0.0
        return weight(x) * (-x * np.log(x) - (1 - x) * np.log1p(-x))

    def integral(f):
        return (quad(f, lower, 0.5, limit=200)[0]
                + quad(f, 0.5, 1, limit=200)[0])
    return integral(smaller_part) / integral(entropy)


# --- Hard-sphere collision: vectors, from reflection of relative velocity
mass_ar, mass_cu = 39.95, 63.55          # atomic masses in u


def mass_factor(m1, m2):
    return 4 * m1 * m2 / (m1 + m2) ** 2


areas = (np.arange(1000) + 0.5) / 1000   # equal areas of the target disc
for m1, m2 in [(1.0, 1.0), (mass_ar, mass_cu)]:
    b = np.sqrt(areas)
    normal = np.stack([np.sqrt(1 - b**2), b], axis=1)
    v_in = np.array([1.0, 0.0])
    v_rel = v_in - 2 * (normal @ v_in)[:, None] * normal
    v_cm = m1 / (m1 + m2) * v_in
    v_struck = v_cm - m1 / (m1 + m2) * v_rel
    v_ion = v_cm + m2 / (m1 + m2) * v_rel
    share = m2 * (v_struck**2).sum(axis=1) / m1
    kept = (v_ion**2).sum(axis=1)
    assert np.allclose(share + kept, 1, atol=1e-12)
    assert np.allclose(np.sort(share), mass_factor(m1, m2) * areas,
                       atol=1e-12)

# --- Integral equation E N = 2 int_0^E N dT marched up from the plateau
step = 0.01
grid = 2 + step * np.arange(4801)
marched = np.empty_like(grid)
area_below = 1.0                        # plateau: N = 1 from Ed to 2 Ed
marched[0] = 2 * area_below / grid[0]
for i in range(1, len(grid)):
    known = area_below + 0.5 * step * marched[i - 1]
    marched[i] = 2 * known / (grid[i] - step)
    area_below = known + 0.5 * step * marched[i]
march_error = np.max(np.abs(marched - kinchin_pease(grid)))
assert march_error < 1e-9
print(f"Integral equation, largest deviation up to 50 Ed: {march_error:.1e}")

# --- Event-by-event simulation with uniform sharing
print("Uniform sharing: E/Ed, simulated N, standard error, formula")
for e in [1.5, 2.5, 3.3, 6.0, 10.0, 40.0]:
    mean, err = mean_and_error(cascade(np.full(30000, e), rng.random))
    target = float(kinchin_pease(e))
    assert abs(mean - target) <= 5 * err + 1e-12
    print(f"  {e:5.1f}  {mean:8.4f}  {err:.4f}  {target:8.4f}")


# --- Literal halving: staircase, and its average over one octave
def halve(n):
    return np.full(n, 0.5)


print("Literal halving: E/Ed, simulated N, uniform-sharing formula")
for e in [2.0, 3.9, 4.0, 10.0, 31.0, 32.0]:
    stair = cascade(np.array([e]), halve)[0]
    assert stair == 2 ** int(np.floor(np.log2(e)))
    assert e / 2 < stair <= e
    print(f"  {e:5.1f}  {stair:3d}  {float(kinchin_pease(e)):6.2f}")
octave = 8 * 2 ** ((np.arange(4000) + 0.5) / 4000)
c_half_sim = np.mean(cascade(octave, halve) / octave)
c_half = 0.5 / np.log(2)
assert abs(c_half_sim - c_half) < 1e-5
print(f"C, halving, octave average: simulated {c_half_sim:.5f}, "
      f"formula {c_half:.5f}")

# --- Coefficient C for other sharing laws
c_uniform = coefficient(lambda x: 1.0)
assert abs(c_uniform - 0.5) < 1e-8
c_centre = coefficient(lambda x: 6 * x * (1 - x))
cut = 0.01
c_cut = coefficient(lambda x: 1 / x, cut)
c_soft = coefficient(lambda x: 1 / x)
assert abs(c_soft - 6 * np.log(2) / np.pi**2) < 1e-6
c_softer = coefficient(lambda x: x**-1.25)
print(f"C, uniform sharing, quadrature: {c_uniform:.5f}")
cases = [("6x(1-x)", lambda n: rng.beta(2, 2, n), c_centre),
         ("1/x, x > 0.01", lambda n: cut ** rng.random(n), c_cut)]
for name, sampler, c_formula in cases:
    sim = cascade(np.full(8000, 100.0), sampler) / 100
    mean, err = mean_and_error(sim)
    # 0.3 percent allows for the finite energy of 100 Ed
    assert abs(mean - c_formula) < 5 * err + 0.003 * c_formula
    print(f"C, weight {name}: simulated {mean:.4f} +- {err:.4f}, "
          f"formula {c_formula:.4f}")
print(f"C, weight 1/x without cut: {c_soft:.4f}")
print(f"C, weight x^(-5/4) without cut: {c_softer:.4f}")

# --- Worked example: argon ion on a copper sputtering target
ion_energy = 1000.0                      # eV
threshold = 30.0                         # eV, rough
factor = mass_factor(mass_ar, mass_cu)
recoil = factor * ion_energy
reduced = recoil / threshold
count_max = float(kinchin_pease(reduced))
sample = cascade(np.full(30000, reduced), rng.random)
mean, err = mean_and_error(sample)
assert abs(mean - count_max) < 5 * err
print(f"Ion energy: {ion_energy:.0f} eV; threshold (rough): "
      f"{threshold:.0f} eV")
print(f"Masses Ar, Cu: {mass_ar:.2f}, {mass_cu:.2f} u; "
      f"mass factor: {factor:.4f}")
print(f"Greatest recoil energy: {recoil:.1f} eV = "
      f"{recoil * const.e:.3e} J; over Ed: {reduced:.2f}")
print(f"Displacements, formula: {count_max:.2f}; simulated: {mean:.2f}")
print(f"Spread of single cascades (standard deviation): {sample.std():.2f}")

first = reduced * rng.random(60000)
counts = np.zeros(len(first))
moving = first >= 1
counts[moving] = cascade(first[moving], rng.random)
mean_first, err_first = mean_and_error(counts)
assert abs(mean_first - reduced / 4) < 5 * err_first
print(f"Mean over first recoils: formula {reduced / 4:.3f}, "
      f"simulated {mean_first:.3f} +- {err_first:.3f}")

# --- Sizes of neglected effects
z_cu = 29
coulomb = const.e / (4 * np.pi * const.epsilon_0)      # eV m
bohr = const.physical_constants["Bohr radius"][0]
a_lindhard = 0.8853 * bohr / (np.sqrt(2) * z_cu ** (1 / 3))
eps = a_lindhard * recoil / (2 * z_cu**2 * coulomb)
k_el = 0.1337 * z_cu ** (2 / 3) / np.sqrt(mass_cu)
g_fit = 3.4008 * eps ** (1 / 6) + 0.40244 * eps**0.75 + eps
damage = recoil / (1 + k_el * g_fit)
print(f"Lindhard-Robinson: reduced energy {eps:.5f}, k {k_el:.4f}, "
      f"g {g_fit:.4f}")
print(f"Energy left after electronic loss: {damage:.0f} eV; "
      f"lost: {100 * (1 - damage / recoil):.1f} %")
count_el = damage / (2 * threshold)
count_soft = c_soft * damage / threshold
print(f"Count with electronic loss: {count_el:.2f}; "
      f"with soft weight 1/x too: {count_soft:.2f}")
survival = 0.3                           # rough, cascades of about 1 keV
print(f"Surviving fraction (rough input): {survival:.1f}; "
      f"pairs left: {survival * count_soft:.1f}")

site_cost = 4.0                          # eV, round value
costly = cascade(np.full(30000, reduced), rng.random, site_cost / threshold)
assert costly.mean() < count_max
print(f"Count if leaving a site costs {site_cost:.0f} eV: "
      f"{costly.mean():.2f}; change: "
      f"{100 * (costly.mean() / count_max - 1):.1f} %")
easy = 20.0                              # eV, rough low-threshold direction
print(f"Count if Ed were {easy:.0f} eV: {recoil / (2 * easy):.1f}")
temperature = 400.0                      # K
thermal = const.k * temperature / const.e
print(f"kT at {temperature:.0f} K: {thermal:.4f} eV; "
      f"over Ed: {thermal / threshold:.1e}")

density = 8960.0                         # kg/m3, rough
atoms = density / (mass_cu * const.atomic_mass)        # per m3
a_universal = 0.8854 * bohr / (2 * z_cu**0.23)


def nuclear_loss(energy):
    """Universal nuclear stopping of copper in copper, eV per m."""
    scale = 2 * z_cu**2 * coulomb / a_universal
    e = energy / scale
    s = np.log(1 + 1.1383 * e) / (
        2 * (e + 0.01321 * e**0.21226 + 0.19593 * np.sqrt(e)))
    return atoms * np.pi * a_universal**2 * scale * s


path = quad(lambda e: 1 / nuclear_loss(e), 2 * threshold, recoil)[0]
spacing = atoms ** (-1 / 3)
print(f"Nuclear stopping at greatest recoil energy: "
      f"{nuclear_loss(recoil) * 1e-9:.0f} eV/nm")
print(f"Recoil path down to 2 Ed: {path * 1e9:.2f} nm; "
      f"atomic spacing: {spacing * 1e9:.3f} nm")
print("PASS")
```

Running it gives:

```
Integral equation, largest deviation up to 50 Ed: 5.0e-14
Uniform sharing: E/Ed, simulated N, standard error, formula
    1.5    1.0000  0.0000    1.0000
    2.5    1.2462  0.0025    1.2500
    3.3    1.6526  0.0029    1.6500
    6.0    3.0001  0.0039    3.0000
   10.0    4.9999  0.0050    5.0000
   40.0   19.9843  0.0100   20.0000
Literal halving: E/Ed, simulated N, uniform-sharing formula
    2.0    2    1.00
    3.9    2    1.95
    4.0    4    2.00
   10.0    8    5.00
   31.0   16   15.50
   32.0   32   16.00
C, halving, octave average: simulated 0.72135, formula 0.72135
C, uniform sharing, quadrature: 0.50000
C, weight 6x(1-x): simulated 0.5358 +- 0.0003, formula 0.5357
C, weight 1/x, x > 0.01: simulated 0.4335 +- 0.0003, formula 0.4327
C, weight 1/x without cut: 0.4214
C, weight x^(-5/4) without cut: 0.3720
Ion energy: 1000 eV; threshold (rough): 30 eV
Masses Ar, Cu: 39.95, 63.55 u; mass factor: 0.9480
Greatest recoil energy: 948.0 eV = 1.519e-16 J; over Ed: 31.60
Displacements, formula: 15.80; simulated: 15.79
Spread of single cascades (standard deviation): 1.54
Mean over first recoils: formula 7.900, simulated 7.893 +- 0.019
Lindhard-Robinson: reduced energy 0.00422, k 0.1583, g 1.3780
Energy left after electronic loss: 778 eV; lost: 17.9 %
Count with electronic loss: 12.97; with soft weight 1/x too: 10.93
Surviving fraction (rough input): 0.3; pairs left: 3.3
Count if leaving a site costs 4 eV: 14.91; change: -5.6 %
Count if Ed were 20 eV: 23.7
kT at 400 K: 0.0345 eV; over Ed: 1.1e-03
Nuclear stopping at greatest recoil energy: 793 eV/nm
Recoil path down to 2 Ed: 1.79 nm; atomic spacing: 0.228 nm
PASS
```
